# Stress-driven surface ripples are not elastic buckling: test program

```python
"""
Stress-driven surface ripples versus elastic buckling of a thick solid.

Result under test, for in-plane stress s0 (tension > 0), E' = E/(1-nu^2):
 (A) atoms keep their neighbours: the flat state is stable if s0 > -Pc,
     Pc = rho*c_R^2 (c_R = Rayleigh speed), at every wavenumber k;
 (B) atoms may be moved: a ripple h = a cos(kx) changes the energy per area by
     gamma k^2 a^2/4 - s0^2 k a^2/(2E'), negative for k < kc = 2 s0^2/(E' gamma).
     Surface diffusion is fastest at 3kc/4, surface exchange at kc/2.
Lengths inside the elastic solvers are in units of 1/k; stresses are in Pa.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre, eval_laguerre

# ---------- inputs: rough values for SiGe (about 24 % Ge) on Si ----------
young, nu = 150e9, 0.25
misfit = -0.01
gamma = 1.2                  # surface energy, J/m^2
density = 3000.0             # kg/m^3
film_thickness = 10e-9
amplitude = 1e-9
temperature, cold = 1000.0, 300.0
diffusivity = 1e-15          # surface self-diffusivity at 1000 K, m^2/s
activation = 2.0             # eV
site_density = 7e18          # surface atoms per m^2
atom_volume = 2e-29          # m^3
surface_stress = 1.0         # N/m, rough, only to size its neglect
burgers = 0.4e-9             # m, rough
cubic = (166e9, 64e9, 80e9)  # rough cubic constants of silicon, Pa


def isotropic(E, poisson):
    """Return c11, c12, c44."""
    c44 = E / (2 * (1 + poisson))
    c12 = E * poisson / ((1 + poisson) * (1 - 2 * poisson))
    return c12 + 2 * c44, c12, c44


c11, c12, c44 = isotropic(young, nu)
plane = young / (1 - nu**2)
s0 = young * misfit / (1 - nu)
kc = 2 * s0**2 / (plane * gamma)

# ---------- flat half-space: u_x = U(s) sin x, u_y = V(s) cos x, s = depth ----
NB, BETA = 16, 0.7
nodes, weights = np.polynomial.legendre.leggauss(300)
depth, wdepth = 60 * (nodes + 1), 60 * weights
zz = 2 * BETA * depth
decay = np.exp(-BETA * depth)
phi = np.array([eval_laguerre(m, zz) * decay for m in range(NB)])
dphi = np.array([
    BETA * decay * (-2 * (eval_genlaguerre(m - 1, 1, zz) if m else 0 * zz)
                    - eval_laguerre(m, zz)) for m in range(NB)])
zero = np.zeros_like(phi)
pick_U = np.r_[np.ones(NB), np.zeros(NB)]   # every basis function is 1 at s=0
pick_V = np.r_[np.zeros(NB), np.ones(NB)]


def overlap(p, q):
    return 0.5 * (p * wdepth) @ q.T         # 1/2 is the average over x


def stiffness(a11, a13, a33, a44):
    exx = np.vstack([phi, zero])
    eyy = np.vstack([zero, -dphi])
    shear = np.vstack([-dphi, -phi])
    return (a11 * overlap(exx, exx) + a33 * overlap(eyy, eyy)
            + a13 * (overlap(exx, eyy) + overlap(eyy, exx))
            + a44 * overlap(shear, shear))


norm = overlap(np.vstack([phi, zero]), np.vstack([phi, zero])) \
    + overlap(np.vstack([zero, phi]), np.vstack([zero, phi]))


def rayleigh_threshold(a11, a44):
    """rho*c_R^2 from the Rayleigh equation."""
    def equation(x):
        return (2 - x)**2 - 4 * np.sqrt((1 - x) * (1 - x * a44 / a11))
    return a44 * brentq(equation, 0.3, 0.9999)


# Lowest elastic eigenvalue against the Rayleigh equation
for poisson in (0.1, 0.25, 0.4):
    b11, b12, b44 = isotropic(young, poisson)
    lowest = eigh(stiffness(b11, b12, b11, b44), norm, eigvals_only=True)[0]
    assert abs(lowest / rayleigh_threshold(b11, b44) - 1) < 1e-5

K = stiffness(c11, c12, c11, c44)
Pc = rayleigh_threshold(c11, c44)
mode = eigh(K, norm)[1][:, 0]


def finite_strain_energy(coef, stress):
    """Energy of a displacement of the flat body, from Green strain."""
    x = 2 * np.pi * np.arange(16)[:, None] / 16
    U, V = coef[:NB] @ phi, coef[NB:] @ phi
    dU, dV = coef[:NB] @ dphi, coef[NB:] @ dphi
    xx, xy = U * np.cos(x), -dU * np.sin(x)      # d_x u_x, d_y u_x
    yx, yy = -V * np.sin(x), -dV * np.cos(x)     # d_x u_y, d_y u_y
    e11 = xx + (xx**2 + yx**2) / 2
    e22 = yy + (xy**2 + yy**2) / 2
    e12 = (xy + yx + xx * xy + yx * yy) / 2
    dens = (c11 * (e11**2 + e22**2) / 2 + c12 * e11 * e22
            + 2 * c44 * e12**2 + stress * e11)
    return np.mean(dens @ wdepth)


# Stress shifts the stiffness of the softest mode by exactly s0
step = 1e-4
for stress in (s0, -s0, -0.98 * Pc, -1.02 * Pc):
    curvature = 2 * finite_strain_energy(step * mode, stress) \
        / (step**2 * (mode @ norm @ mode))
    assert abs(curvature - (Pc + stress)) < 1e-4 * Pc
    assert (curvature > 0) == (stress > -Pc)

# Cost of bending the surface by displacement alone
bend_compliance = pick_V @ np.linalg.solve(K, pick_V)
assert abs(0.5 / bend_compliance / (plane / 8) - 1) < 1e-6

# ---------- truly wavy body: y < slope*cos(x), shape made by moving atoms -----
def wavy_strains(x, y):
    rows = []
    for n in range(1, 5):
        for p in (0, 1):
            e = np.exp(n * y)
            f = y**p * e
            df = n * f + p * e
            rows.append((n * f * np.cos(n * x), 0 * f, df * np.sin(n * x)))
            rows.append((0 * f, df * np.cos(n * x), -n * f * np.sin(n * x)))
    return np.array(rows).transpose(1, 0, 2, 3)


def wavy_body(slope, stress, film=None, nx=256):
    """Relaxed energy, coefficients; the stress may fill only a top film."""
    x = 2 * np.pi * np.arange(nx)[:, None] / nx
    top = slope * np.cos(x)
    g, w = np.polynomial.legendre.leggauss(80)
    t, wt = 10 * (g + 1)[None, :], 10 * w[None, :] / nx
    exx, eyy, sh = (r.reshape(16, -1) for r in wavy_strains(x, top - t))
    ww = np.broadcast_to(wt, (nx, 80)).ravel()
    stiff = (c11 * ((exx * ww) @ exx.T + (eyy * ww) @ eyy.T)
             + c12 * ((exx * ww) @ eyy.T + (eyy * ww) @ exx.T)
             + c44 * (sh * ww) @ sh.T)
    if film is None:
        load = stress * exx @ ww
    else:
        half = (film + top) / 2
        part = wavy_strains(x, top - half * (g + 1)[None, :])[0]
        load = stress * np.sum(part * (half * w[None, :] / nx), axis=(1, 2))
    coef = -np.linalg.solve(stiff, load)
    return 0.5 * load @ coef, coef, x, top


slope = 0.02
relaxed, coef, X, top = wavy_body(slope, s0)
assert abs(relaxed / (-s0**2 * slope**2 / (2 * plane)) - 1) < 3e-3
film_relaxed = wavy_body(slope, s0, film=0.3)[0]
assert abs(film_relaxed / relaxed - 1) < 1e-6    # thickness does not matter

exx, eyy, shear = np.tensordot(coef, wavy_strains(X, top), axes=(0, 1))[..., 0]
sxx = s0 + c11 * exx + c12 * eyy
crest, trough = sxx[0] / s0, sxx[len(X) // 2] / s0
assert abs((1 - crest) / (2 * slope) - 1) < 0.05
assert abs((trough - 1) / (2 * slope) - 1) < 0.05
# At x = pi/2 the surface is at y = 0; add the u_x basis functions there
ux_quarter = sum(coef[4 * (n - 1)] * np.sin(n * np.pi / 2) for n in range(1, 5))
assert abs(ux_quarter / (-2 * s0 * slope / plane) - 1) < 0.02

# ---------- rates from the numerical surface potential ----------
w_surface = (c11 * (exx**2 + eyy**2) / 2 + c12 * exx * eyy
             + c44 * shear**2 / 2 + s0 * exx)
xs = X[:, 0]
dx = xs[1] - xs[0]


def numerical_rate(k, diffusion):
    """Growth rate per unit mobility, at fixed small slope."""
    bend = slope * k * np.cos(xs) / (1 + (slope * np.sin(xs))**2)**1.5
    mu = w_surface + gamma * bend
    if diffusion:
        change = k**2 * (np.roll(mu, 1) + np.roll(mu, -1) - 2 * mu) / dx**2
    else:
        change = -mu
    return 2 * np.mean(change * np.cos(xs)) * k / slope


cutoff = brentq(lambda q: numerical_rate(q * kc, True), 0.5, 1.5)
peaks = [minimize_scalar(lambda q: -numerical_rate(q * kc, d) / kc**2,
                         bounds=(0.1, 1.2), method="bounded").x
         for d in (True, False)]
assert abs(cutoff - 1) < 5e-3
assert abs(peaks[0] - 0.75) < 5e-3 and abs(peaks[1] - 0.5) < 5e-3
k = 0.75 * kc
rate_per_mobility = gamma * (kc * k**3 - k**4)
assert abs(numerical_rate(k, True) / rate_per_mobility - 1) < 0.02

# ---------- worked example ----------
mobility = diffusivity * site_density * atom_volume**2 / (const.k * temperature)
rate = mobility * rate_per_mobility
arrhenius = np.exp(-activation * const.e / const.k * (1 / cold - 1 / temperature))
cold_rate = rate * arrhenius * temperature / cold
period = 2 * np.pi / (k * np.sqrt((Pc + s0) / density))
bend_cost = plane * k * amplitude**2 / 8
bend_stressed = 0.5 * k * amplitude**2 / (
    pick_V @ np.linalg.solve(K + s0 * norm, pick_V))
elastic_gain = -s0**2 * k * amplitude**2 / (2 * plane)
surface_cost = gamma * k**2 * amplitude**2 / 4
net = elastic_gain + surface_cost
assert bend_stressed > 0 > net

# ---------- sizes of neglected effects ----------
def ripple_compliance(matrix):
    return pick_U @ np.linalg.solve(matrix, pick_U)


base = ripple_compliance(K)
assert abs(base * plane / 4 - 1) < 1e-6
shift_compression = ripple_compliance(K - abs(s0) * norm) / base - 1
shift_tension = ripple_compliance(K + abs(s0) * norm) / base - 1
assert -0.1 < shift_tension < 0 < shift_compression < 0.1


def cubic_cutoff(angle):
    """Cutoff wavelength on a (001) surface, ripple vector at angle to [100]."""
    a11, a12, a44 = cubic
    d = np.eye(3)
    tensor = (a12 * np.einsum('ij,kl->ijkl', d, d)
              + a44 * (np.einsum('ik,jl->ijkl', d, d)
                       + np.einsum('il,jk->ijkl', d, d))
              + (a11 - a12 - 2 * a44) * np.einsum('in,jn,kn,ln->ijkl', d, d, d, d))
    c, s = np.cos(angle), np.sin(angle)
    R = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    T = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, tensor)
    stress = misfit * (a11 + a12 - 2 * a12**2 / a11)
    flat = stiffness(T[0, 0, 0, 0], T[0, 0, 2, 2], T[2, 2, 2, 2], T[0, 2, 0, 2])
    return 2 * np.pi / (stress**2 * ripple_compliance(flat) / (2 * gamma)), stress


lam100, stress_cubic = cubic_cutoff(0.0)
lam110, _ = cubic_cutoff(np.pi / 4)


def line_energy(ratio):
    """Half the work of the slip-plane stress of an edge dislocation, from
    r = b to r = ratio*b, in units of shear modulus * b^2 (b = Burgers length)."""
    return quad(lambda r: 0.5 / (2 * np.pi * (1 - nu) * r), 1.0, ratio)[0]


# Thickness h = ratio*b at which line energy equals the film work |s0|*b*h.
# The equation also has a root near the core; the bracket selects the upper one.
length = c44 * burgers / (4 * np.pi * (1 - nu) * abs(s0))
ratio = brentq(lambda q: line_energy(q) - abs(s0) / c44 * q,
               length / burgers, 100.0)
h_disloc = ratio * burgers
assert abs(length * np.log(h_disloc / burgers) / h_disloc - 1) < 1e-5

# ---------- output ----------
year = const.year
print(f"Young modulus {young/1e9:.0f} GPa, Poisson ratio {nu:.2f}")
print(f"plane-strain modulus E' = {plane/1e9:.1f} GPa")
print(f"shear modulus = {c44/1e9:.1f} GPa")
print(f"misfit strain = {100*misfit:.1f} %, film stress = {s0/1e9:.2f} GPa")
print(f"surface energy = {gamma:.2f} J/m^2, density = {density:.0f} kg/m^3")
print(f"film thickness = {film_thickness*1e9:.0f} nm")
print(f"buckling threshold Pc = {Pc/1e9:.2f} GPa")
print(f"Pc / shear modulus = {Pc/c44:.4f}")
print(f"Pc / |film stress| = {Pc/abs(s0):.1f}")
print(f"biaxial strain at Pc, linear estimate = {100*Pc*(1-nu)/young:.0f} %")
print(f"cutoff wavenumber kc = {kc*1e-9:.5f} 1/nm")
print(f"cutoff wavelength = {2e9*np.pi/kc:.1f} nm")
print(f"fastest wavelength, surface diffusion = {2e9*np.pi/k:.1f} nm")
print(f"fastest wavelength, exchange, same gamma = {4e9*np.pi/kc:.1f} nm")
print(f"numerical cutoff k/kc = {cutoff:.4f}")
print(f"numerical peak k/kc: diffusion {peaks[0]:.4f}, exchange {peaks[1]:.4f}")
print(f"wavy-body test slope ak = {slope:.2f}")
print(f"stress ratio to flat: crest {crest:.4f}, trough {trough:.4f}")
print(f"wavy-body energy / formula = {relaxed/(-s0**2*slope**2/(2*plane)):.5f}")
print(f"example amplitude = {amplitude*1e9:.1f} nm, slope ak = {amplitude*k:.4f}")
print(f"bending cost, no prestress = {bend_cost:.4f} J/m^2")
print(f"bending cost, with prestress = {bend_stressed:.4f} J/m^2")
print(f"rearrangement: elastic change = {elastic_gain*1e3:.4f} mJ/m^2")
print(f"rearrangement: surface change = {surface_cost*1e3:.4f} mJ/m^2")
print(f"rearrangement: net change = {net*1e3:.4f} mJ/m^2")
print(f"bending cost / elastic gain = {bend_cost/abs(elastic_gain):.0f}")
print(f"elastic u_x amplitude / ripple amplitude = {2*abs(s0)/plane:.4f}")
print(f"elastic vibration period at fastest ripple = {period*1e12:.1f} ps")
print(f"diffusivity at {temperature:.0f} K = {diffusivity:.1e} m^2/s")
print(f"activation energy = {activation:.1f} eV")
print(f"surface site density = {site_density:.1e} 1/m^2")
print(f"atomic volume = {atom_volume*1e27:.3f} nm^3")
print(f"mobility M = {mobility:.3e} m^6/(J s)")
print(f"growth rate at {temperature:.0f} K = {rate:.3e} 1/s")
print(f"tenfold growth time at {temperature:.0f} K = {np.log(10)/rate/3600:.2f} h")
print(f"tenfold growth time at {cold:.0f} K = {np.log(10)/cold_rate/year:.1e} years")
print(f"growth time (1/rate) / vibration period = {1/(rate*period):.1e}")
print(f"prestress effect on kc: compression {100*shift_compression:+.2f} %")
print(f"prestress effect on kc: tension {100*shift_tension:+.2f} %")
print(f"cubic constants = {', '.join(f'{c/1e9:.0f}' for c in cubic)} GPa")
print(f"cubic film stress = {stress_cubic/1e9:.2f} GPa")
print(f"cubic cutoff wavelength: [100] {lam100*1e9:.1f} nm, [110] {lam110*1e9:.1f} nm")
print(f"assumed surface stress f = {surface_stress:.1f} N/m")
print(f"surface-stress traction ratio f k/|s0| = {100*surface_stress*k/abs(s0):.2f} %")
print(f"Burgers length = {burgers*1e9:.1f} nm")
print(f"dislocation balance thickness, rough = {h_disloc*1e9:.1f} nm")
print("every check passed")
```

Running it gives:

```
Young modulus 150 GPa, Poisson ratio 0.25
plane-strain modulus E' = 160.0 GPa
shear modulus = 60.0 GPa
misfit strain = -1.0 %, film stress = -2.00 GPa
surface energy = 1.20 J/m^2, density = 3000 kg/m^3
film thickness = 10 nm
buckling threshold Pc = 50.72 GPa
Pc / shear modulus = 0.8453
Pc / |film stress| = 25.4
biaxial strain at Pc, linear estimate = 25 %
cutoff wavenumber kc = 0.04167 1/nm
cutoff wavelength = 150.8 nm
fastest wavelength, surface diffusion = 201.1 nm
fastest wavelength, exchange, same gamma = 301.6 nm
numerical cutoff k/kc = 0.9996
numerical peak k/kc: diffusion 0.7497, exchange 0.4998
wavy-body test slope ak = 0.02
stress ratio to flat: crest 0.9600, trough 1.0400
wavy-body energy / formula = 0.99970
example amplitude = 1.0 nm, slope ak = 0.0312
bending cost, no prestress = 0.6250 J/m^2
bending cost, with prestress = 0.6092 J/m^2
rearrangement: elastic change = -0.3906 mJ/m^2
rearrangement: surface change = 0.2930 mJ/m^2
rearrangement: net change = -0.0977 mJ/m^2
bending cost / elastic gain = 1600
elastic u_x amplitude / ripple amplitude = 0.0250
elastic vibration period at fastest ripple = 49.9 ps
diffusivity at 1000 K = 1.0e-15 m^2/s
activation energy = 2.0 eV
surface site density = 7.0e+18 1/m^2
atomic volume = 0.020 nm^3
mobility M = 2.028e-34 m^6/(J s)
growth rate at 1000 K = 7.736e-05 1/s
tenfold growth time at 1000 K = 8.27 h
tenfold growth time at 300 K = 9.4e+19 years
growth time (1/rate) / vibration period = 2.6e+14
prestress effect on kc: compression +1.43 %
prestress effect on kc: tension -1.35 %
cubic constants = 166, 64, 80 GPa
cubic film stress = -1.81 GPa
cubic cutoff wavelength: [100] 188.7 nm, [110] 209.6 nm
assumed surface stress f = 1.0 N/m
surface-stress traction ratio f k/|s0| = 1.56 %
Burgers length = 0.4 nm
dislocation balance thickness, rough = 2.1 nm
every check passed
```
